# Five Equal Charges on a Sphere: Bipyramid, Square Pyramid and TaCl5

Tantalum pentachloride is a solid that is heated to supply tantalum to a deposition chamber. In the vapour, a TaCl$_5$ monomer holds five chlorine ligands around one metal atom. In the ionic picture Ta$^{5+}$ has an empty d shell and no lone pair that could reserve a direction, so a first guess is that the ligands go where they repel each other least. Two shapes compete. In the trigonal bipyramid, two axial ligands sit at the poles and three equatorial ones form a triangle. In the square pyramid, one apex ligand stands over a square base. How far apart are they in energy if the ligands are nothing but equal charges?

## 1. One pair, then three charges, then five

Place the ligands, each of charge $q$, on a sphere of radius $R$ around the metal. All bonds keep this length until section 6. In atomic units two charges a distance $D$ apart have energy $q^2/D$. I write $D=Rd$ and measure energy in $q^2/R$, so the repulsion is

$$S=\sum_{i<j}\frac{1}{d_{ij}} .$$

Two unit vectors at an angle $\gamma$ satisfy $d^2=2-2\cos\gamma=4\sin^2(\gamma/2)$, hence

$$d=2\sin(\gamma/2).$$

For two charges at opposite ends of a diameter, $\gamma=180^\circ$ and $d=2$, as it must be. For small $\gamma$, $d\to\gamma$, the arc length. Both limits are right.

Three charges on the equator at $120^\circ$ have $d=2\sin60^\circ=\sqrt3$, and three such pairs give $3/\sqrt3=\sqrt3$. Now add two charges at the poles. They repel each other with $1/2$. Each is at $90^\circ$ from all three equatorial charges, which makes six pairs with $d=\sqrt2$ and a contribution $6/\sqrt2=3\sqrt2$. The ten pairs of the bipyramid therefore give

$$S_{\rm TBP}=\tfrac12+3\sqrt2+\sqrt3=6.47469 .$$

## 2. The square pyramid has one free angle

Let $\theta$ be the angle at the metal between the apex and any base ligand. There are three kinds of pair:

- Four apex-base pairs, $d=2\sin(\theta/2)$, give $2/\sin(\theta/2)$.
- The base lies on a circle of radius $\sin\theta$. Its four sides, $d=\sqrt2\sin\theta$, give $2\sqrt2/\sin\theta$.
- Its two diagonals, $d=2\sin\theta$, give $1/\sin\theta$.

With $k=1+2\sqrt2=3.828427$,

$$S(\theta)=\frac{2}{\sin(\theta/2)}+\frac{k}{\sin\theta}.$$

A known shape tests this. At $\theta=90^\circ$ the pyramid is an octahedron with one corner missing. The formula gives $S(90^\circ)=2\sqrt2+1+2\sqrt2=1+4\sqrt2$. The octahedron has twelve pairs at $\sqrt2$ and three at $2$, so its energy is $6\sqrt2+\tfrac32$. Removing one corner removes four pairs at $\sqrt2$ and one at $2$, that is $2\sqrt2+\tfrac12$. What remains is $4\sqrt2+1$, as required.

This pyramid has $S=6.657$, about $0.182$ above the bipyramid. Its base ligands are pushed by the apex, and nothing pushes back from the empty sixth site. The base must fold away from the apex before the comparison is fair.

## 3. The best pyramid

First, is there a single best angle? Differentiate $1/\sin x$ twice:

$$\left(\frac1{\sin x}\right)'=-\frac{\cos x}{\sin^2x},\qquad
\left(\frac1{\sin x}\right)''=\frac{1}{\sin x}+\frac{2\cos^2x}{\sin^3x}=\frac{1+\cos^2x}{\sin^3x}.$$

The second derivative is positive for $0<x<\pi$. Both terms of $S(\theta)$ are thus convex on $0<\theta<\pi$. Since $S$ also diverges at both ends, it has one stationary point, the minimum.

The first derivative, with a factor $\tfrac12$ from the half angle, is

$$S'(\theta)=-\frac{\cos(\theta/2)}{\sin^2(\theta/2)}-\frac{k\cos\theta}{\sin^2\theta}.$$

Set it to zero and multiply by $-\sin^2\theta=-4\sin^2(\theta/2)\cos^2(\theta/2)$. With $c=\cos(\theta/2)$ and $\cos\theta=2c^2-1$,

$$4c^3+k(2c^2-1)=0\quad\Longrightarrow\quad 4c^3+2kc^2-k=0 .$$

The left side is $-k$ at $c=0$, $4+k$ at $c=1$, and rises in between, so one root lies in the allowed range:

$$c=0.615142,\qquad \theta=2\arccos c=104.08^\circ .$$

As a check, $4c^3=0.93108$ and $2kc^2=2.89735$; their sum, $3.82843$, is $k$. The base has folded by $14^\circ$ past the octahedral position. The energy is

$$S_{\rm SP}=2.53673+3.94693=6.48366,$$

where the first number is the apex-base part and the second the base-base part. The gap is

$$\boxed{\Delta S=S_{\rm SP}-S_{\rm TBP}=6.48366-6.47469=0.00897\approx0.009}$$

in units of $q^2/R$. It is 0.139 percent of $S_{\rm TBP}$.

So small a difference calls for care with the angle. At the minimum,

$$S''(\theta)=\frac{1+c^2}{2\sin^3(\theta/2)}+\frac{k(1+\cos^2\theta)}{\sin^3\theta}\approx5.85 .$$

An error of one degree, $0.01745$ rad, raises the pyramid by $\tfrac12(5.85)(0.01745)^2\approx0.0009$, a tenth of the gap. An error of three degrees nearly doubles the gap. The figure $0.009$ therefore belongs to the optimized pyramid.

## 4. One family that contains both shapes

Is the best pyramid a second stable shape, or does it collapse into the bipyramid? To find out, let the two diagonals of the base fold independently. Keep the apex, put one opposite pair of ligands at polar angle $\theta_1$, and put the other pair, in the perpendicular plane, at $\theta_2$.

Pair $i$ has two contacts with the apex, which give $1/\sin(\theta_i/2)$, and one internal distance $2\sin\theta_i$. Ligands of different pairs differ by $90^\circ$ in azimuth, so the cosine of the angle between them is $\cos\theta_1\cos\theta_2$. There are four such contacts:

$$S(\theta_1,\theta_2)=\sum_{i=1}^{2}\left[\frac1{\sin(\theta_i/2)}+\frac1{2\sin\theta_i}\right]+\frac{4}{\sqrt{2-2\cos\theta_1\cos\theta_2}} .$$

Two limits test it. For $\theta_1=\theta_2=\theta$ the root is $\sqrt2\sin\theta$, and the formula of section 2 returns. For $\theta_1=90^\circ$, $\theta_2=120^\circ$ it gives

$$\sqrt2+\tfrac12+\tfrac{2}{\sqrt3}+\tfrac1{\sqrt3}+2\sqrt2=\tfrac12+3\sqrt2+\sqrt3,$$

which is the bipyramid. The first pair has become axial; the former apex and the second pair form the equatorial triangle. This motion is the Berry pseudorotation.

Near the best pyramid put $\theta_1=\theta+\delta$, $\theta_2=\theta-\delta$. The terms of the separate pairs have the form $f(\theta+\delta)+f(\theta-\delta)=2f(\theta)+f''(\theta)\delta^2+\dots$, with $f(\theta)=1/\sin(\theta/2)+1/(2\sin\theta)$. The second derivative of section 3, with a factor $\tfrac14$ from the half angle, gives

$$f''=\frac{1+\cos^2(\theta/2)}{4\sin^3(\theta/2)}+\frac{1+\cos^2\theta}{2\sin^3\theta}.$$

For the contacts between pairs, $\cos(\theta+\delta)\cos(\theta-\delta)=\cos^2\theta-\sin^2\delta$, so $d^2=2\sin^2\theta+2\sin^2\delta$ and

$$\frac4d=\frac{4}{\sqrt2\sin\theta}\left(1+\frac{\sin^2\delta}{\sin^2\theta}\right)^{-1/2}
=\frac{2\sqrt2}{\sin\theta}-\frac{\sqrt2\,\delta^2}{\sin^3\theta}+\dots$$

Collecting the quadratic terms,

$$S=S_{\rm SP}+K\delta^2+\dots,\qquad K=f''-\frac{\sqrt2}{\sin^3\theta}\approx1.2834-1.5496=-0.2662 .$$

The signs tell the story. Folding one pair down and the other up raises the sum of the within-pair and apex repulsions ($f''>0$), but it moves the two pairs apart, and that gain is larger. The best square pyramid is a minimum along its own angle $\theta$ and a maximum along $\delta$.

## 5. Down the path, and in all directions

The expansion holds for small $\delta$. For larger $\delta$, I fix $\delta$ and minimize over the mean of the two angles:

| $\delta$ (degrees) | $S-S_{\rm TBP}$ ($q^2/R$) |
|---|---|
| 0 | 0.00897 |
| 5 | 0.00706 |
| 10 | 0.00273 |
| 15 | 0.00000 |

At $\delta=5^\circ=0.0873$ rad the quadratic term predicts a drop of $0.00203$; the table shows $0.00191$. At $15^\circ$ it would predict $0.0182$, twice the true drop, because the path flattens as it enters the minimum. At the sampled points the energy falls steadily to the bipyramid.

Changing the sign of $\delta$ swaps the roles of the two pairs. The path thus joins two bipyramids with different axial ligands, and the pyramid is its top. In this model the gap $0.009$ is the barrier to exchange along this path.

Five points on a sphere have ten angular coordinates, and three combinations only rotate the whole figure. The matrix of second derivatives in all ten, evaluated numerically, has three zero eigenvalues for each shape, as it must. The pyramid has one negative eigenvalue, so it is a true saddle. The bipyramid has none, and its lowest nonzero eigenvalue is $0.25\,q^2/R$ per rad$^2$; it is a local minimum. Twelve minimizations from random positions found nothing below $6.474691$. This supports the bipyramid as the global minimum but does not prove it. The gap between the two named shapes does not depend on that point.

**A limit where the order reverses.** Replace $1/d$ by $1/d^n$ with very large $n$, so that the closest contacts decide. The bipyramid has six contacts at $\sqrt2$, and its energy tends to $6\cdot2^{-n/2}$. Fold the pyramid to $\theta=90^\circ+\epsilon$. The apex-base distance becomes $\sqrt2\,(1+\sin\epsilon)^{1/2}$ and the base side $\sqrt2\cos\epsilon$. The first grows linearly in $\epsilon$, while the second shrinks only quadratically. Choose $\epsilon=n^{-2/3}$. Then $n\epsilon\to\infty$ and the four apex contacts drop out, since $(1+\sin\epsilon)^{-n/2}\to0$. But $n\epsilon^2\to0$, so $(\cos\epsilon)^{-n}\to1$ and the four base sides keep their weight. The diagonals are negligible. The pyramid tends to $4\cdot2^{-n/2}$, below the bipyramid. The bipyramid thus wins under the Coulomb law, but not under every repulsion between five points. Numerically, the order of the two shapes changes near $n=15$.

## 6. Adding the metal and releasing the bonds

A neutral molecule needs a central charge $-5q$. It attracts each ligand with energy $-5q^2/R$, so the total is $S-25$ in either shape. The large attraction cancels from the gap, provided that both shapes have the same $R$.

Will they keep it? Consider the radial push on one ligand, at unit vector $\mathbf p$, from another at $\mathbf p'$:

$$\frac{\mathbf p\cdot(\mathbf p-\mathbf p')}{d^3}=\frac{1-\cos\gamma}{d^3}=\frac{d^2/2}{d^3}=\frac1{2d}.$$

In the bipyramid the sums over the other four ligands are

$$u_{\rm ax}=\frac14+\frac{3}{2\sqrt2}=1.3107,\qquad u_{\rm eq}=\frac1{\sqrt2}+\frac1{\sqrt3}=1.2845$$

in units of $q^2/R^2$. The axial ligands are pushed outward more strongly, so their bonds should be longer.

To find the size, give each bond a Born repulsion $b/r^n$, with $r$ in units of $R$, the same $b$ for all bonds, and $n=9$. Choose $b$ so that the bipyramid with equal bonds is in balance on average: $nb=(25-S_{\rm TBP})/5=3.705$. The stiffness of one bond, with the response of the other ligands neglected, is the second derivative of $-5/r+b/r^n$ at $r=1$:

$$-10+n(n+1)b=-10+10(3.705)=27.05 .$$

The difference in push then gives a difference in length of $(1.3107-1.2845)/27.05\approx0.001$. The full minimization gives an axial-to-equatorial ratio of $1.00097$. The sign follows from the Coulomb forces; the size depends on the assumed Born exponent.

The gap hardly moves, because each shape starts close to radial balance and the energy gained by relaxing is quadratic in the small residual forces.

## 7. Numbers for TaCl$_5$

Take a rough bond length $R=2.3$ Å and the ionic limit, $|q|=e$. The Coulomb unit is then $6.2607$ eV, and

$$\Delta E=0.008969\times6.2607\ \text{eV}=0.0562\ \text{eV}\quad(5.42\ \text{kJ/mol}).$$

At a rough source temperature of 400 K, $kT=0.0345$ eV, so the gap is $1.63\,kT$. The corresponding Boltzmann factor, $e^{-1.63}\approx0.2$, is not small: in this model heat readily carries the molecule to the top of the Berry path. It is not the population of a second isomer, since the pyramid is a saddle. The gap scales as $q^2/R$, so half the charge leaves a quarter of it, $0.014$ eV.

Next I release the neglected effects one at a time, keeping $|q|=e$ in the first three.

**Bond lengths.** With the Born repulsion of section 6 the gap is $0.0561$ eV, a change of $-0.00002$ eV. Equal bond lengths are a harmless assumption within this ionic model.

**Induced dipoles.** Give each ligand a rough polarizability $\alpha=3$ Å$^3$, so that $a=\alpha/R^3=0.2466$. Self-consistent dipoles raise the gap to $0.1451$ eV, 2.6 times the bare value. Only the direction of this shift should be trusted. At full ionic charge the mean induced dipole is about $0.64\,eR$, or $1.5\,e$ Å, too large for a linear point-dipole model to be reliable. The size also depends on the rough input: for $\alpha$ from 1 to 4 Å$^3$ the gap runs from about $0.08$ to $0.18$ eV.

The sign can be understood to first order. At both shapes the forces along the sphere vanish, so the field at ligand $i$ is radial, of size $5-u_i$. The polarization energy is $-\tfrac a2\sum_i(5-u_i)^2$. Each pair contributes $1/(2d)$ to two ligands, so $\sum_iu_i=S$ and

$$\sum_i(5-u_i)^2=125-10S+\sum_iu_i^2 .$$

For the bipyramid $\sum u_i^2=2u_{\rm ax}^2+3u_{\rm eq}^2=8.385$. In the pyramid the apex has $u=1/\sin(\theta/2)=1.2684$ and each base ligand $(6.4837-1.2684)/4=1.3038$, so the sum is $8.409$. From bipyramid to pyramid the sum of squared fields changes by $-0.0897+0.0234=-0.0663$. The pyramid is polarized less and loses $\tfrac12(0.2466)(0.0663)=0.0082\,q^2/R$, or about $0.051$ eV. This accounts for somewhat more than half of the increase. The rest comes from the dipoles acting on one another, with a slight readjustment of the pyramid's angle.

**Short-range forces.** The closest chlorines are $3.253$ Å apart in the bipyramid and $3.155$ Å in the best Coulomb pyramid. A Lennard-Jones term with rough parameters, depth $0.01$ eV and $\sigma=3.5$ Å, is repulsive at both distances. It raises the gap to $0.0939$ eV and reduces the best pyramid angle to $102.8^\circ$, which lengthens the crowded sides of the base. The bipyramid wins here only with the help of the Coulomb term. Taken alone, this short-range term would place a pyramid with an angle of about $98^\circ$ some $0.004$ eV below the bipyramid, but the Coulomb repulsion makes so small an angle too costly.

**Covalency.** A restricted Hartree-Fock calculation with the LANL2DZ basis and core potentials, at the same equal bond lengths, gives a gap of $0.1037$ eV and a best pyramid angle near $103.6^\circ$. The angle comes from a parabola through three points; a narrower fit moves it by about $0.1^\circ$ and the gap by about $0.0001$ eV. The order of the shapes agrees with the point charges, and the angle agrees within a degree. This level omits electron correlation, spin-orbit coupling, polarization functions and bond relaxation, so $0.1037$ eV is a comparison and not the true barrier. The basis matters too: with def2-SVP, at the same bond lengths, the best pyramid angle is about $104.7^\circ$ and the Hartree-Fock gap is about $0.13$ eV, a shift of roughly $0.025$ eV. Adding correlation at the frozen-core MP2 level gives about $0.11$ eV in both bases.

Does this agreement confirm the Coulomb explanation? The charges say no. The mean Mulliken charge on chlorine is $-0.157\,e$, and point charges of that size give a gap of

$$0.0562\times0.157^2\ \text{eV}\approx0.0014\ \text{eV},$$

some 75 times less than the Hartree-Fock gap. Mulliken charges depend strongly on the basis (def2-SVP gives $-0.283\,e$), so that factor should not be taken literally. A firmer argument runs the other way. To reproduce $0.1037$ eV by bare Coulomb repulsion at this $R$, one needs $|q|/e=\sqrt{0.1037/0.0562}\approx1.36$, more than the full ionic charge. At this level of theory, bare repulsion between ligands of physically reasonable charge cannot supply the whole gap.

## 8. The model beside the real precursor

The bond length and temperature above are rough but ordinary values for TaCl$_5$ vapour. The full charge $-e$ on each chlorine is not: it is the ionic extreme, and the bonds are partly covalent. This is the assumption that the real molecule breaks most clearly, and it moves the Coulomb part of the gap from $0.056$ eV down to about $0.001$ or $0.004$ eV, depending on the basis, if the Mulliken charge is taken at face value. Polarization and short-range repulsion, estimated at full charge, move the gap upward by $0.089$ and $0.038$ eV. These shifts were found separately and should not simply be added, since all of them depend on how the electrons are distributed.

The model also requires an isolated monomer. In the solid, TaCl$_5$ units join in pairs through shared chlorines, and each tantalum has six neighbours; a count of five charges on one sphere does not describe that.

What carries over to the vapour molecule is the geometry: five-coordination leaves two shapes close in energy, joined by a soft folding motion. The value $0.009\,q^2/R$ measures the point-charge share of their separation once $q$ is given, and the choice of $q$ is the weakest link in turning it into electronvolts. The numerical output below lists the main computed values.

## Values computed for the example and the checks

```
TBP repulsion S_TBP: 6.474691 q^2/R
SP constant k: 3.828427
SP root c = cos(theta/2): 0.615142
SP best apex-base angle: 104.076 deg
SP apex-base part 2/sin(theta/2): 2.536730 q^2/R
SP base-base part k/sin(theta): 3.946930 q^2/R
SP repulsion S_SP: 6.483661 q^2/R
Gap S_SP - S_TBP: 0.008969 q^2/R
Gap as share of S_TBP: 0.139 percent
Berry curvature coefficient K at SP: -0.2662 q^2/R per rad^2
Berry path, delta 0.0 deg: S - S_TBP = 0.008969 q^2/R
Berry path, delta 2.5 deg: S - S_TBP = 0.008470 q^2/R
Berry path, delta 5.0 deg: S - S_TBP = 0.007060 q^2/R
Berry path, delta 7.5 deg: S - S_TBP = 0.005003 q^2/R
Berry path, delta 10.0 deg: S - S_TBP = 0.002728 q^2/R
Berry path, delta 12.5 deg: S - S_TBP = 0.000819 q^2/R
Berry path, delta 15.0 deg: S - S_TBP = 0.000000 q^2/R
TBP Hessian: negative, zero modes = (0, 3)
SP Hessian: negative, zero modes = (1, 3)
TBP lowest nonzero Hessian eigenvalue: 0.2502 q^2/R per rad^2
Random starts: 12, lowest S found: 6.474691 q^2/R
Radial push, axial: 1.3107 q^2/R^2; equatorial: 1.2845 q^2/R^2
Example bond length R (rough): 2.3 angstrom
Coulomb unit e^2/R: 6.2607 eV
Gap, ionic limit |q| = e: 0.0562 eV
Gap, ionic limit, main result converted: 5.42 kJ/mol
Source temperature (rough): 400 K; kT: 0.0345 eV
Gap/kT, ionic limit: 1.63
Born exponent: 9; gap with free bond lengths: 0.0561 eV
Change of gap from free bond lengths: -0.000020 eV
Axial/equatorial bond length ratio, Born model: 1.00097
Ligand polarizability (rough): 3.0 angstrom^3; alpha/R^3: 0.2466
Gap with induced dipoles, |q| = e: 0.1451 eV
SP angle with induced dipoles: 103.95 deg
Lennard-Jones depth (rough): 0.01 eV; sigma (rough): 3.5 angstrom
Shortest Cl-Cl distance, TBP: 3.253 angstrom
Shortest Cl-Cl distance, SP: 3.155 angstrom
Gap with Cl-Cl short-range forces, |q| = e: 0.0939 eV
SP angle with Cl-Cl short-range forces: 102.83 deg
RHF/LANL2DZ gap SP - TBP at equal bonds: 0.1037 eV
RHF/LANL2DZ best SP angle: 103.55 deg
RHF/LANL2DZ mean Mulliken charge on Cl in TBP: -0.157 e
Coulomb gap with that Mulliken charge: 0.00138 eV
```
